# The hydrogen 1s photoionization cross section: two derivations and numerical checks, part 3

Photoionization of hydrogen 1s, $\phi=\pi^{-1/2}e^{-r}$, is treated nonrelativistically with a fixed proton, in the dipole approximation and to first order in the field. Units: $\hbar=2m=a_0=1$, $e_0^2=2$, $c=2/\alpha$, $1\ \mathrm{Ry}=13.6057$ eV, $a_0^2=28.0029$ Mb. Here $H=-\nabla^2-2/r$, $E=k^2$, $v/c=\alpha k$, $\omega=1+k^2$, $\nu=1/k$, $\gamma=\arctan k$. For field amplitude $F$, $\mathcal E=e_0F$ and the photon flux is $\mathcal E^2/(8\pi\alpha\omega)$. With $z_{fi}=\langle f|z|\phi\rangle$, $\omega_{fi}=E_f+1$, two derivations gave (2):

$$\sigma(\omega) = \frac{2^9\pi^2\alpha}{3}\,\frac{1}{\omega^4}\,\frac{e^{-4\nu\arctan k}}{1 - e^{-2\pi\nu}}\;a_0^2, \qquad \sigma(1) = \frac{2^9\pi^2\alpha}{3e^4}\,a_0^2 . \tag{2}$$

$$\sigma = 4\pi^2\alpha\,\omega\sum_f|z_{fi}|^2\,\delta(\omega_{fi}-\omega). \tag{3}$$

The first used the energy-normalized p wave $u_k$ and $u_{1s}=2re^{-r}$:

$$\sigma = \frac{4\pi^2\alpha}{3}\,\omega R^2, \qquad R = \int_0^\infty u_k\, r\, u_{1s}\,dr, \qquad \frac{df}{dE} = \frac{\omega R^2}{3}, \tag{4}$$

$$u_k'' + \left(k^2 + \frac2r - \frac{2}{r^2}\right)u_k = 0 . \tag{5}$$

$$u_k \to (\pi k)^{-1/2}\sin\varphi_k . \tag{8}$$

$$R = \frac2\omega\int_0^\infty u_ku_{1s}\,dr = \frac{4}{\omega^2}\int_0^\infty\frac{u_ku_{1s}}{r^2}\,dr . \tag{18}$$

The regular solution $u=r^2w$, $w(0)=1$, has asymptotic amplitude $A$. Exactly, $u=cq^{-1/2}\sin\varphi$, $d\varphi/dr=q$, $c^2=kA^2$, if $q^2=Q+q^{1/2}(q^{-1/2})''$, $Q$ being the bracket in (5). With $J(s)=\int_0^\infty r^3w\,e^{-sr}dr$, $K=-J'$, $R=2K(1)/\sqrt{\pi kA^2}$:

$$(s^2 + k^2)\,K = (4s - 2)\,J, \qquad \frac{J'}{J} = \frac{2 - 4s}{s^2 + k^2}. \tag{10}$$

$$J(s) = \frac{6}{(s^2 + k^2)^2}\,e^{-2\nu\arctan(k/s)} . \tag{11}$$

$$K(1) = \frac{2J(1)}{\omega} = \frac{12}{\omega^3}\,e^{-2\nu\gamma} . \tag{13}$$

$$A = \frac{3e^{-\pi\nu/2}}{k^2\,|\Gamma(2 + i\nu)|} . \tag{14}$$

$$kA^2 = \frac{9\,e^{-\pi\nu}\sinh\pi\nu}{\pi k^3(1 + \nu^2)\nu} = \frac{9\,(1 - e^{-2\pi\nu})}{2\pi\omega} . \tag{16}$$

The second used Kummer-function states with normalization $N$. Their dipole integral $\mathcal M$ reduces to a parabolic-coordinate integral $I$: $|I|^2=64e^{-4\nu\gamma}/\omega^5$, $|\mathcal M|^2=|N|^2|I|^2/(2\pi^2)$, $R^2=2\pi k|\mathcal M|^2$. With $\Theta$ the angle between $\mathbf k$ and the polarization:

$$|N|^2 = e^{\pi\nu}\,\frac{\pi\nu}{\sinh\pi\nu} = \frac{2\pi\nu}{1 - e^{-2\pi\nu}} . \tag{25}$$

$$\frac{d\sigma}{d\Omega} = \frac{2^7\pi\alpha}{\omega^4}\,\frac{e^{-4\nu\gamma}}{1 - e^{-2\pi\nu}}\cos^2\Theta . \tag{27}$$

At threshold $R^2=128e^{-4}$ and $u_0=\sqrt{r}\,J_3(\sqrt{8r})$, $J_3$ a Bessel function; just above,

$$\frac{\ln[\sigma/\sigma(1)]}{\ln\omega} = -\frac83 - \frac{2}{15}k^2 + \dots \tag{28}$$

Lyman oscillator strengths $f_n$, with unit-normalized $np$ radial functions $u_{n1}$ and $\omega_n=1-1/n^2$, obey

$$\frac{n^3f_n}{2} = \frac{128}{3}\,\omega_n^{-4}\left(\frac{n - 1}{n + 1}\right)^{2n} . \tag{29}$$

This equals $(128/3e^4)[1+8/(3n^2)+\dots]$.

## High energy and the plane-wave approximation

Drop the Coulomb term in the final state. Then (10) loses its 2, so $J_0 = 6/(s^2 + k^2)^2$ and $K_0(1) = 4J_0(1)/\omega$. The solution is $w = 3j_1(kr)/(kr)$, and $r^2w$ has the amplitude $3/k^2$ because $x j_1(x)$ has unit amplitude, so $kA^2 = 9/k^3$. The length form uses $K_0(1)$ and the velocity form uses $2J_0(1)/\omega$ in its place. The length amplitude is twice the velocity amplitude at every $k$; the plane wave is not an eigenstate of $H$, so (18) does not apply to it. As $\nu \to 0$ the exact $J(1)$ of (11) tends to $J_0(1)$, but the exact $K(1) = (4 - 2)J(1)/\omega$ does not tend to $K_0(1)$, because the Coulomb contribution in (10) is $2\nu k = 2$ and does not shrink. The velocity form therefore has the correct high-energy limit, and the length form overestimates the cross section by a factor that tends to 4. In velocity form $R^2 = 4(12/\omega^3)^2k^3/(9\pi) = 64k^3/(\pi\omega^6)$, and

$$\sigma_B = \frac{2^8\pi\alpha}{3}\frac{k^3}{\omega^5} \to \frac{2^8\pi\alpha}{3}\,\omega^{-7/2}, \qquad \frac{\sigma}{\sigma_B} = (1 + \nu^2)\,|N|^2e^{-4\nu\gamma} . \tag{30}$$

For large $k$, $\gamma = \pi/2 - \nu + \dots$, so $e^{-4\nu\gamma} = e^{-2\pi\nu}(1 + 4\nu^2 + \dots)$. Also $|N|^2e^{-2\pi\nu} = y/(e^y - 1) = 1 - y/2 + y^2/12 - \dots$ with $y = 2\pi\nu$. Together,

$$\frac{\sigma}{\sigma_B} = 1 - \frac\pi k + \left(\frac{\pi^2}{3} + 5\right)\frac1{k^2} + \dots \tag{31}$$

The approach to $\sigma_B$ goes as $1/k$ and is slow.

## Sum rules, scaling and the limits of the model

Let $S(p) = \sum_nf_n\omega_n^p + \int(df/dE)\,\omega^pdE$. Completeness of the bound and continuum p states gives three values. First, $S(-1) = \langle z^2\rangle = \tfrac13\int4r^4e^{-2r}dr = \tfrac13\cdot4\cdot24/32 = 1$. Second, $S(0) = \langle\phi|z(H + 1)z|\phi\rangle = \tfrac12\langle[z, [H, z]]\rangle = \tfrac12\langle[z, -2\partial_z]\rangle = 1$, the Thomas-Reiche-Kuhn rule. Third, $S(1) = \|[H, z]\phi\|^2 = 4\langle\cos^2\theta\rangle = 4/3$. These weigh (2) over the whole continuum, $S(-1)$ toward threshold and $S(1)$ toward high energy.

For nuclear charge $Z$ the substitution $\mathbf r = \mathbf r'/Z$ turns $-\nabla^2 - 2Z/r$ into $Z^2H$. In (3), $\omega$ gains $Z^2$, $|z_{fi}|^2$ gains $Z^{-2}$ and the delta function gains $Z^{-2}$, so $\sigma_Z(\omega) = Z^{-2}\sigma(\omega/Z^2)$. For a proton of finite mass the relative motion has $-\nabla^2/x_\mu - 2/r$ with $x_\mu = \mu/m$, the ratio of the reduced mass to the electron mass. The dipole operator of the neutral atom, $-e_0\mathbf r_e + e_0\mathbf r_p$, is exactly $-e_0$ times the relative coordinate. The substitution $\mathbf r = \mathbf r'/x_\mu$ gives $x_\mu H$, so the three factors are $x_\mu$, $x_\mu^{-2}$ and $x_\mu^{-1}$: the threshold moves to $x_\mu$ Ry and the threshold cross section is multiplied by $x_\mu^{-2}$.

The dipole approximation replaces $e^{i\boldsymbol\kappa\cdot\mathbf r}$ by 1, where $\kappa = \omega/c = \alpha\omega/2$. Its error can be estimated with a plane-wave final state in velocity form, where the amplitude is proportional to the Fourier transform of $e^{-r}$ at $\mathbf k - \boldsymbol\kappa$, namely $(1 + |\mathbf k - \boldsymbol\kappa|^2)^{-2} \approx \omega^{-2}(1 + 4\mathbf k\cdot\boldsymbol\kappa/\omega)$. The first-order relative correction to the amplitude is $4k\kappa/\omega = 2\alpha k = 2v/c$ times a cosine. It tilts the distribution (27) toward the photon direction and, being odd in $\hat{\mathbf k}$, cancels in the total at first order. In this estimate the total changes at relative order $\alpha^2\omega$, and relativistic kinematics enters at order $(v/c)^2$ of the bound or free electron, which is the same order. These corrections are not computed here. Equation (2) therefore needs $\alpha^2\omega \ll 1$. Near threshold $\alpha^2$ is about $5\times10^{-5}$, smaller than the proton-mass correction of about $10^{-3}$, so the fixed-nucleus threshold value describes real hydrogen to about one part in a thousand. First order in the field requires a small ionized fraction and excludes multiphoton processes.

## Worked example

The numbers below come from the numerical check, with $\alpha = 0.00729735$.

### Threshold

The prefactor is $2^9\pi^2\alpha/3 = 12.2918\,a_0^2$ and $e^4 = 54.5982$, so $\sigma(1) = 12.2918/54.5982 = 0.22513\,a_0^2$, and $0.22513\times28.0029 = 6.304$ Mb. Quadrature of the Bessel wave $u_0$ against $r\,u_{1s}$ gives $R^2 = 2.3444\,a_0^2/\mathrm{Ry}$, equal to $128/54.5982$, and $df/dE = 2.3444/3 = 0.78147\ \mathrm{Ry}^{-1}$. Numerical integration of (5) at $k = 0$ gives $0.225131\,a_0^2$. With $\mu/m = 0.999456$ the value becomes $6.30432/0.999456^2 = 6.311$ Mb, larger by 0.11 percent of the fixed-nucleus value. From the bound side, quadrature with $u_{n1}$ gives $200^3f_{200}/2 = 0.781519\ \mathrm{Ry}^{-1}$, above $0.781467$ by $6.7\times10^{-5}$ of the latter, as $8/(3\cdot200^2)$ predicts. The logarithmic slope between $\omega = 1$ and $1.01$ Ry from the integrated radial equation is $-2.66799$, while (28) gives $-2.66667 - 0.00133 = -2.66800$.

### Hydrogen at $\omega = 2$ Ry

Here $k = \nu = 1$, $\gamma = \pi/4$, and the photon energy is 27.21 eV. The photon wave number $\alpha\omega/2$ in $a_0^{-1}$ and $v/c = \alpha k$ both equal 0.0073. The exponentials are $e^{-4\nu\gamma} = e^{-\pi} = 0.0432139$ and $1 - e^{-2\pi} = 0.998133$.

By the first derivation, $J(1) = (6/4)\sqrt{0.0432139} = 0.311819\,a_0^4$, and $K(1) = 2J(1)/2 = 0.311819\,a_0^5$; the two coincide numerically only because $\omega = 2$. Next, $kA^2 = 9\times0.998133/(4\pi) = 0.71486\,a_0^3$ and

$$R = \frac{2\times0.311819}{\sqrt{\pi\times0.71486}} = 0.41615\ a_0\,\mathrm{Ry}^{-1/2}, \qquad R^2 = 0.173179\ a_0^2/\mathrm{Ry},$$

so $df/dE = 2\times0.173179/3 = 0.115453\ \mathrm{Ry}^{-1}$. By the second, $|I|^2 = (64/32)\times0.0432139$ and $|N|^2 = 2\pi/0.998133$, so $2\pi k|\mathcal M|^2 = 2\pi|N|^2|I|^2/(2\pi^2) = 4\times0.0432139/0.998133 = 0.173179$, the same $R^2$. The cross section is

$$\sigma = \frac{12.2918}{16}\times\frac{0.0432139}{0.998133} = 0.0332605\,a_0^2 = 0.931\ \mathrm{Mb}.$$

The plane-wave value in velocity form is $0.0611342\,a_0^2$, and $\sigma/\sigma_B = 0.544$. For He$^+$ at $\omega = 8$ Ry the integrated radial equation gives $0.00831513\,a_0^2$, which is $0.0332605/4$.

### Independent numerical routes

The program integrates (5) outward from the origin and extracts $kA^2 = c^2 = qu^2 + (u' + q'u/2q)^2/q$ at large $r$, which follows from $u = cq^{-1/2}\sin\varphi$ and $u' + q'u/2q = cq^{1/2}\cos\varphi$, with $q$ from one iteration of its defining equation. At $k = 0$ and at every $k$ of the table below it tests (11) at three values of $s$, and (13), (16), both equalities of (18) and (2), as well as (14) for $k > 0$, each to a relative $10^{-5}$ or better. At $k = 1$ the length, velocity and acceleration forms all give $R = 0.4161479$. Quadrature of the parabolic integrals with the Kummer function evaluated numerically gives $0.0332605\,a_0^2$; this test is made at $k = 0.5$, 1 and 2.

| $k$ ($a_0^{-1}$) | $\omega$ (Ry) | $\sigma$ ($a_0^2$) | $\sigma/\sigma_B$ |
|---|---|---|---|
| 0.1 | 1.01 | $2.1923\times10^{-1}$ | 117.8 |
| 0.3 | 1.09 | $1.7873\times10^{-1}$ | 5.206 |
| 1 | 2 | $3.3261\times10^{-2}$ | 0.544 |
| 2 | 5 | $2.2452\times10^{-3}$ | 0.448 |
| 3 | 10 | $2.6510\times10^{-4}$ | 0.502 |
| 10 | 101 | $1.4057\times10^{-7}$ | 0.755 |

The ratio to $\sigma_B$ is not monotonic. It diverges as $2\pi e^{-4}/k^3$ at threshold by (30) and approaches 1 from below by (31), so it must pass through a minimum, and the smallest tabulated value lies at $k = 2$. At $k = 100$ the ratio is 0.969398 against $1 - \pi/100 = 0.968584$. The difference $8.1\times10^{-4}$ is close to the second-order term of (31), $8.3\times10^{-4}$. At that $k$ the condition $\alpha^2\omega \ll 1$ is no longer met, so this entry concerns the formula and not the real atom.

The normalization (8) is tested by diagonalizing the p-wave Hamiltonian on a grid in a finite box and multiplying the squared unit-normalized matrix element by the level density. The ratios to (2) are 1.00000, 0.99997 and 0.99990 near $E = 0.25$, 1 and 4 Ry, within the asserted relative $10^{-3}$. The small deficits near 1 and 4 Ry are mainly the grid error, which is of second order in the grid spacing. Near 0.25 Ry a finite-box error of opposite sign cancels the grid error, so the ratio 1.00000 there does not mean that each error is negligible at that level.

The golden-rule rate behind (3), though not the photon-flux factor, which is reused in the fluence below, is tested by solving the time-dependent equation for the 1s state coupled to the box states near $E = 1$ Ry, with the field $\mathcal E\,e^{-t^2/2\tau^2}\cos\omega t$, $\mathcal E = 0.005\ \mathrm{Ry}/a_0$, $\tau = 20\ \hbar/\mathrm{Ry}$. The photon fluence is the flux integrated over the squared envelope, $\mathcal E^2\tau\sqrt\pi/(8\pi\alpha\omega) = 0.00241607\,a_0^{-2}$. The ionized fraction is $8.05862\times10^{-5}$, and the quotient is $0.0333542\,a_0^2$, above (2) by 0.28 percent of the latter and within the asserted 0.6 percent. An excess is expected. The squared Fourier transform of the envelope is $2\pi\tau^2e^{-\tau^2\Delta^2}$, so in first order the pulse measures $R^2$ averaged over a Gaussian of variance $1/(2\tau^2)$, with the relative shift $(R^2)''/(4\tau^2R^2)$, derivatives taken with respect to $\omega$. As a rough estimate, the near-threshold law $R^2 \propto \sigma/\omega \propto \omega^{-11/3}$ gives $(R^2)''/R^2 = (11/3)(14/3)/4\ \mathrm{Ry}^{-2}$ at $\omega = 2$ Ry and a shift of about 0.27 percent, of the observed sign and size.

For the sum rules the bound strengths up to $n = 200$ come from quadrature and are tested against (29) one by one; for $n = 2$ this gives $f = 0.416197$, whose closeness to the value of $R$ at $k = 1$ is a numerical accident between different quantities. The levels above $n = 200$ are added as the threshold density times $\sum_{n>200}2/n^3 \approx 200.5^{-2}$, and the continuum is the integral of (2) divided by $4\pi^2\alpha$. The bound and continuum parts are $0.716588 + 0.283412 = 1.000000\ \mathrm{Ry}^{-1}$ for $S(-1)$, $0.565004 + 0.434996 = 1.000000$ for $S(0)$, and $0.449356 + 0.883977 = 1.333333$ Ry for $S(1)$, each tested to a relative $10^{-7}$. In this model 43.5 percent of the oscillator strength of the ground state lies in the continuum.

## Calculated quantities

```
alpha = 0.00729735
a0^2 = 28.0029 Mb
1 Ry = 13.6057 eV
2^9 pi^2 alpha/3 = 12.2918 a0^2
exp(4) = 54.5982
threshold R^2 (Bessel quadrature) = 2.3444 a0^2/Ry
threshold df/dE = 0.781467 1/Ry
200^3 f_200/2 (quadrature) = 0.781519 1/Ry
threshold sigma = 0.225131 a0^2
threshold sigma = 6.30432 Mb
threshold sigma (radial ODE) = 0.225131 a0^2
mu/m = 0.999456
threshold sigma, finite proton mass = 6.31119 Mb
log slope, omega 1 to 1.01 Ry (ODE) = -2.66799
example: k = 1 /a0, omega = 2 Ry
photon energy = 27.2114 eV
photon wave number alpha*omega/2 = 0.00729735 1/a0
v/c = 0.00729735
exp(-4 nu arctan k) = 0.0432139
1-exp(-2 pi nu) = 0.998133
J(1) formula = 0.311819 a0^4
J(1) ODE = 0.311819 a0^4
K formula = 0.311819 a0^5
K ODE = 0.311819 a0^5
kA^2 formula = 0.71486 a0^3
kA^2 ODE = 0.71486 a0^3
R length, velocity, acceleration = 0.4161479 0.4161479 0.4161479 a0/Ry^0.5
R^2 formula = 0.173179 a0^2/Ry
df/dE = 0.115453 1/Ry
sigma formula = 0.0332605 a0^2
sigma formula = 0.93139 Mb
sigma ODE = 0.0332605 a0^2
sigma parabolic = 0.0332605 a0^2
pulse: eF, tau inputs = 0.005 Ry/a0, 20 hbar/Ry
pulse ionized fraction = 8.05862e-05
pulse fluence = 0.00241607 1/a0^2
sigma pulse = 0.0333542 a0^2
sigma Born (velocity) = 0.0611342 a0^2
He+ sigma at omega = 8 Ry (ODE) = 0.00831513 a0^2
box/formula near E = 0.25, 1, 4 Ry: 1.00000 0.99997 0.99990
k (1/a0), omega (Ry), sigma formula, ODE (a0^2), sigma/Born
  0.1    1.01 2.192333e-01 2.192333e-01 117.78
  0.3    1.09 1.787311e-01 1.787311e-01 5.2064
  1.0    2.00 3.326053e-02 3.326053e-02 0.54406
  2.0    5.00 2.245235e-03 2.245235e-03 0.44832
  3.0   10.00 2.651028e-04 2.651028e-04 0.5019
 10.0  101.00 1.405738e-07 1.405738e-07 0.75523
sigma/Born at k = 100 = 0.969398
1 - pi/100 = 0.968584
f(1s-2p) = 0.416197
S(-1) bound 0.716588 continuum 0.283412 total 1.000000 Ry^-1
S(0) bound 0.565004 continuum 0.434996 total 1.000000 Ry^0
S(1) bound 0.449356 continuum 0.883977 total 1.333333 Ry^1
```
